# Margin comments on the elementary Fowler–Nordheim law

**Comment 1. At the line that states the law.** Electrons leave a gate metal and enter the conduction band of an insulator through a triangular barrier. At zero temperature the current density is

$$J=A F^2 e^{-B/F},\qquad A=\frac{q^3}{8\pi h\phi}\,\frac{m}{m_{ox}},\qquad B=\frac{4\sqrt{2m_{ox}}\,\phi^{3/2}}{3q\hbar}.$$

Here $q>0$ is the elementary charge. The barrier $\phi$ is an energy, counted from the gate Fermi level to the insulator's conduction-band edge at the gate. $F>0$ is the magnitude of the field inside the insulator, and $J$ is a magnitude too. The mass $m$ belongs to the gate and is set equal to the free-electron mass; $m_{ox}$ is the tunnelling mass in the insulator.

The premises are:

- The insulator holds no charge, so $F$ is uniform, and the image force is left out.
- The transmission is the WKB exponential with prefactor one, and it depends on the energy of motion normal to the interface.
- The voltage across the film, $V_{ox}=Ft$ for thickness $t$, satisfies $qV_{ox}>\phi$.

**Comment 2. At the words "aluminium gate on SiO₂".** The gate is negative, and the substrate is a p-type semiconductor in accumulation. All voltages below are positive magnitudes: the gate lies $U_G$ below the substrate contact.

The compiled work function of Al(100) is 4.31 eV (Tran 2019). The rest is a model: an assumed oxide electron affinity of 1.1 eV, an assumed mass ratio $m_{ox}/m$ of 0.4, an assumed substrate work function of 5.0 eV and an assumed surface band bending $U_s$ of 0.2 V. Vacuum levels are aligned without interface dipoles, so $\phi$ is the metal work function minus the affinity, 3.21 eV. The constants become $A=$ 1.20 × 10⁻⁶ A/V² and $B=$ 248 MV/cm.

The exercise uses made-up readings. Film 1 is 10 nm thick and is held at $U_G=$ 9.89 V. Film 2 is 5 nm thick and is held at 5.39 V. Both carry the same current density, and that current density is to be calculated.

**Comment 3. An attempt that is WRONG.** *The following argument contains an error and its answer is false.*

> The gate voltage stands across the oxide, so for film 1
>
> $$F=\frac{U_G}{t},$$
>
> which is 9.89 MV/cm. Inserting this field in $J=AF^2e^{-B/F}$ gives a current density of 0.00144 A/cm².

**Comment 4. The symptom.** Apply the same recipe to film 2. It assigns a field of 10.8 MV/cm and a current density of 0.0136 A/cm², which is 9.45 times the answer for film 1. The readings say that the two current densities are equal.

The law cannot absorb this difference. Neither $A$ nor $B$ contains the thickness, and

$$\frac{d\ln J}{d\ln F}=2+\frac{B}{F}>0,$$

so $J$ rises with $F$ and equal currents require equal fields. The recipe has produced two fields where there is one.

**Comment 5. The faulty line.** It is $F=U_G/t$. The voltage $U_G$ separates two Fermi levels, whereas $Ft$ separates the potentials at the two faces of the oxide. At flat band the oxide field is zero, yet the faulty line returns the flat-band voltage divided by $t$.

**Comment 6. The mended field.** Follow the local vacuum level from one face of the oxide to the other.

- At the gate face it lies $W_m$, the metal work function, above the gate Fermi level.
- At the substrate face it lies $W_s+qU_s$ above the substrate Fermi level, because accumulation of a p-type substrate bends its bands upward by $qU_s$.
- The gate Fermi level lies $qU_G$ above the substrate Fermi level.

The vacuum level at the gate face is therefore higher by

$$qFt=qU_G+W_m-W_s-qU_s .$$

With the flat-band magnitude $U_{FB}=(W_s-W_m)/q$ this becomes

$$F=\frac{U_G-U_{FB}-U_s}{t}.$$

A gate that is itself depleted by a voltage $U_g$ would add $-U_g$ to the numerator. The aluminium is treated as a metal with a uniform potential up to its face, so $U_g=0$ here.

In the model $U_{FB}$ is 0.690 V, and the total correction $\Delta=U_{FB}+U_s$ is 0.890 V. Film 1 then has $F=$ 9.00 MV/cm.

**Comment 7. A check that needs no work function.** By Gauss's law, with no charge in the oxide or at its interface with the substrate, $F$ fixes the charge per area in the substrate. In an equilibrium substrate of given doping and temperature, this charge fixes $U_s$. At equal $F$ both films therefore have the same $\Delta$, and subtracting their voltages removes it:

$$F=\frac{U_{G,1}-U_{G,2}}{t_1-t_2}.$$

The two readings give 9.00 MV/cm, in agreement with Comment 6.

**Comment 8. Where the exponent comes from.** Let $\varepsilon$ be the energy of normal motion relative to the gate Fermi level. At a distance $x$ from the gate the barrier exceeds this energy by $\phi-\varepsilon-qFx$. The electron leaves the barrier at $x=(\phi-\varepsilon)/(qF)$, and WKB gives

$$\ln T=-\frac{2\sqrt{2m_{ox}}}{\hbar}\int_0^{(\phi-\varepsilon)/(qF)}\!\!\sqrt{\phi-\varepsilon-qFx}\;dx
=-\frac{B}{F}\left(1-\frac{\varepsilon}{\phi}\right)^{3/2}.$$

The integral supplies a factor $2/3$, which turns the leading 2 into the $4/3$ of $B$. Expanding to first order in $\varepsilon$ gives

$$T=e^{-B/F}e^{\varepsilon/d},\qquad d=\frac{2\phi F}{3B}=\frac{q\hbar F}{2\sqrt{2m_{ox}\phi}}.$$

For the mended field $d$ is 77.5 meV.

**Comment 9. Where $F^2$ and the constant $A$ come from.** Count the electrons that strike the barrier. Two spin states and the density $1/(2\pi)^3$ in wavevector space give a current per unit normal energy and unit transverse energy of

$$\frac{2q}{(2\pi)^3}\,\frac{2\pi m}{\hbar^2}\,\frac1\hbar=\frac{4\pi q m}{h^3}.$$

At zero temperature an electron with normal energy $\varepsilon=-w$ can have a transverse energy between 0 and $w$. The supply is thus proportional to $w$. Taking the bottom of the gate band as infinitely deep,

$$J=\frac{4\pi qm}{h^3}e^{-B/F}\int_0^\infty w\,e^{-w/d}\,dw=\frac{4\pi qm}{h^3}\,d^2e^{-B/F}.$$

One factor $d$ comes from the range of normal energies and the other from the range of transverse energies. Since $d\propto F$, their product is the $F^2$ of the law. Inserting $d$,

$$\frac{4\pi qm}{h^3}\,\frac{q^2\hbar^2F^2}{8m_{ox}\phi}=\frac{q^3}{8\pi h\phi}\,\frac{m}{m_{ox}}\,F^2 ,$$

which is $AF^2$. If the exponent is kept whole instead of expanded, numerical integration at the mended field gives 0.966 times this current density.

**Comment 10. At the ratio $m/m_{ox}$.** This ratio rests on the premise that $T$ depends on the normal energy as measured in the gate. Suppose instead that the wavevector $k_\parallel$ along the interface is conserved and that the oxide band is parabolic and isotropic with mass $m_{ox}$. The barrier for an electron of total energy $E$, relative to the gate Fermi level, then rises by $E_t=\hbar^2k_\parallel^2/(2m_{ox})$, and to first order

$$T=e^{-B/F}e^{(E-E_t)/d}.$$

Writing the sum over $k_\parallel$ as an integral over $E_t$ replaces $m$ by $m_{ox}$ in the supply factor. With $E$ running from $-\infty$ to 0 and $E_t$ from 0 to $\infty$, the two integrals again give $d^2$. The prefactor becomes $q^3/(8\pi h\phi)$, without the mass ratio, and $B$ is unchanged.

**Comment 11. At the condition $qV_{ox}>\phi$.** An electron at the Fermi level leaves the barrier at $x=\phi/(qF)$, here 3.57 nm. The condition says that this point lies inside the film.

An electron with normal energy $-w$ needs $qV_{ox}>\phi+w$. Let $D=qV_{ox}-\phi$. In the integral of Comment 9, the share of the current that comes from $w>D$, where the barrier is no longer a full triangle, is

$$\frac1{d^2}\int_D^\infty w\,e^{-w/d}dw=\left(1+\frac Dd\right)e^{-D/d}.$$

For film 2, the thinner one, this share is 1.0 × 10⁻⁶. At $D=0$ the share is one.

**Comment 12. The size of the error.** The mended field gives a current density of 9.96 × 10⁻⁵ A/cm² for both films. The wrong attempt for film 1 is too large by the factor

$$\frac{J_{wrong}}{J}=\left(\frac{F_a}{F}\right)^2\exp\!\left[B\left(\frac1F-\frac1{F_a}\right)\right],\qquad F_a=\frac{U_G}{t}=F+\frac{\Delta}{t},$$

which equals 14.5. The field itself was too large by 9.89 percent. The amplification follows from Comment 4: at the mended field $d\ln J/d\ln F$ is 29.6.

The prefactor $A$ cancels in the ratio, so the choice discussed in Comment 10 does not affect this error factor. At fixed $F$ and $\Delta$ the field error $\Delta/t$ grows as the film gets thinner; for film 2 the factor is 137.

**Comment 13. At the straight-line plot.** With the field in the oxide, $\ln(J/F^2)$ against $1/F$ is a line of slope $-B$. Here $J/F^2$ is divided by a fixed unit before the logarithm is taken, which shifts the line and leaves its slope alone.

With $F_a$ on both axes and $\Delta$ held fixed, the local slope is

$$\frac{d\ln(J/F_a^2)}{d(1/F_a)}=-B\left(\frac{F_a}{F}\right)^2-\frac{2F_a(F_a-F)}{F}.$$

Both terms make the line steeper when $F_a>F$. If the magnitude of this slope is mistaken for $B$ at the known $m_{ox}$, the relation $\phi\propto B^{2/3}$ turns the model barrier of 3.21 eV into 3.66 eV for film 1. The slip thus corrupts the barrier height as well as the current.